# Coupling and degeneracy of six electron gases, from aluminium to helium: verification in Python

```python
# Result under test: an electron gas is placed on the coupling-degeneracy map by
#   rs = a/aB*  and  theta = T/TF,  with EF = c Ry*/rs^2,
#   c = (9 pi/4)^(2/3) in 3D and c = 2 in 2D,
# and by the coupling U/K, which tends to 2(d+2)rs/(d c) when cold and to
# 2 Gamma/d when hot, with Gamma = U/kT = (2/c) rs/theta.
# a: radius of the sphere or disc per electron; aB*, Ry*: effective Bohr radius
# and Rydberg; U: Coulomb energy at distance a; K: mean kinetic energy of the
# ideal Fermi gas at temperature T; d: dimension. Spin degeneracy is 2.
# Internal units: nm and eV. Material parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, spence, zeta

pi = np.pi
HB2M = const.hbar**2 / const.m_e / const.e * 1e18        # hbar^2/m, eV nm^2
COUL = const.e / (4 * pi * const.epsilon_0) * 1e9        # e^2/(4 pi eps0), eV nm
KB = const.k / const.e                                   # eV/K
BOHR = HB2M / COUL                                       # nm
C = {3: (9 * pi / 4)**(2 / 3), 2: 2.0}


def spacing(d, n):
    return (3 / (4 * pi * n))**(1 / 3) if d == 3 else 1 / np.sqrt(pi * n)


def fermi_energy(d, n, mass):
    kf = (3 * pi**2 * n)**(1 / 3) if d == 3 else np.sqrt(2 * pi * n)
    return HB2M * kf**2 / (2 * mass)


def moment(p, mu, theta):
    """Integral of e^p f(e), integrated by parts; energies in units of EF."""
    def integrand(e):
        f = expit((mu - e) / theta)
        return e**(p + 1) / (p + 1) * f * (1 - f) / theta
    low, high = max(0.0, mu - 40 * theta), max(mu, 0.0) + 40 * theta
    return quad(integrand, low, high, epsabs=0, epsrel=1e-10, limit=200)[0]


def kinetic(d, theta):
    """Mean kinetic energy per electron in units of EF."""
    mu = brentq(lambda m: d / 2 * moment(d / 2 - 1, m, theta) - 1,
                -20 * theta, 1 + theta)
    return d / 2 * moment(d / 2, mu, theta)


def box_states(d, cutoff):
    """Squared integer wave vectors of a periodic box and their multiplicity."""
    q = np.arange(-cutoff, cutoff + 1)**2
    s = q[:, None] + q[None, :]
    if d == 3:
        s = s[:, :, None] + q[None, None, :]
    count = np.bincount(s.ravel())
    return np.arange(len(count)), count


# Zero temperature: fill box states and compare with the formulas in rs
for d, radius, mass, eps in ((3, 30, 0.014, 17.0), (2, 60, 0.067, 12.9)):
    sq, count = box_states(d, radius)
    filled = sq <= radius**2
    number = count[filled].sum()
    side = 1000.0
    density = 2 * number / side**d
    unit = HB2M * (2 * pi / side)**2 / (2 * mass)
    mean = unit * (sq * count)[filled].sum() / number
    bohr_eff = BOHR * eps / mass
    rs = spacing(d, density) / bohr_eff
    ef = C[d] * COUL / (2 * eps * bohr_eff) / rs**2
    assert abs(unit * radius**2 / ef - 1) < 0.01   # finite-box shell effects
    assert abs(mean / (d / (d + 2) * ef) - 1) < 0.01
    assert abs(fermi_energy(d, density, mass) / ef - 1) < 1e-10

# Finite temperature: thermal sums over box states against quadrature
for d, cutoff, theta in ((3, 45, 0.55), (2, 100, 2.0)):
    sq, count = box_states(d, cutoff)
    e = sq / 100.0
    pairs = (4 * pi / 3 * 1000) if d == 3 else pi * 100
    mu = brentq(lambda m: (count * expit((m - e) / theta)).sum() / pairs - 1,
                -20 * theta, 1 + theta)
    k_box = (count * e * expit((mu - e) / theta)).sum() / pairs
    assert abs(k_box / kinetic(d, theta) - 1) < 1e-5

# Closed form in 2D, low-temperature expansion in 3D, and bounds
for theta in np.geomspace(0.01, 100, 17):
    k2, k3 = kinetic(2, theta), kinetic(3, theta)
    closed = 0.5 + theta**2 * spence(np.exp(-1 / theta))
    assert abs(k2 / closed - 1) < 1e-7
    assert k2 > max(0.5, theta) and k3 > max(0.6, 1.5 * theta)
    assert k2 < 0.5 + theta + 1e-9
assert abs(kinetic(3, 0.02) - 0.6 - pi**2 / 4 * 0.02**2) < 2e-6

# The six systems: name, d, density (cm^-d), mass, permittivity, T (K)
metal = {"aluminium": (2.70, 26.98, 3), "cesium": (1.93, 132.9, 1)}
n_metal = {k: z * rho * const.N_A / molar for k, (rho, molar, z) in metal.items()}
systems = [("aluminium", 3, n_metal["aluminium"], 1.0, 1.0, 293.0),
           ("cesium", 3, n_metal["cesium"], 1.0, 1.0, 293.0),
           ("n-InSb", 3, 1e16, 0.014, 17.0, 77.0),
           ("GaAs electrons", 2, 2e11, 0.067, 12.9, 1.0),
           ("GaAs holes", 2, 1e10, 0.30, 12.9, 0.1),
           ("on helium", 2, 5e8, 1.0, 1.0, 1.0)]
print("Rough inputs: mass density g/cm^3, molar mass g/mol, valence")
for name, values in metal.items():
    print(f"  {name}: {values[0]:.2f}, {values[1]:.2f}, {values[2]}")
print(f"c in EF = c Ry*/rs^2: 3D {C[3]:.3f}, 2D {C[2]:.0f}")
print(f"Gamma theta/rs: 3D {2 / C[3]:.3f}, 2D {2 / C[2]:.0f}")
print(f"cold U/(K rs): 3D {10 / (3 * C[3]):.3f}, 2D {4 / C[2]:.0f}")
res = {}
for name, d, n_cm, mass, eps, temp in systems:
    n = n_cm / 1e7**d
    a, ab = spacing(d, n), BOHR * eps / mass
    ef = fermi_energy(d, n, mass)
    rs, tf = a / ab, ef / KB
    theta = temp / tf
    u, k = COUL / (eps * a), ef * kinetic(d, theta)
    gamma = u / (KB * temp)
    assert abs(gamma / (2 / C[d] * rs / theta) - 1) < 1e-9
    assert u / k < min(2 * (d + 2) * rs / (d * C[d]), 2 * gamma / d) * (1 + 1e-8)
    res[name] = dict(n=n, a=a, ab=ab, ef=ef, rs=rs, theta=theta, u=u, k=k,
                     gamma=gamma, temp=temp, mass=mass, eps=eps)
    heat = ("degenerate" if theta < 0.2 else
            "classical statistics" if theta > 5 else "partly degenerate")
    force = ("weak" if u / k < 0.5 else
             "strong" if u / k > 10 else "intermediate")
    scale, unit = (1, "eV") if name in metal else (1000, "meV")
    print(f"{name} ({d}D): n {n_cm:.3g} cm^-{d}, T {temp:g} K, "
          f"m*/m {mass:g}, eps {eps:g}")
    print(f"  a {a:.4g} nm, aB* {ab:.4g} nm, rs {rs:.3g}")
    print(f"  EF {ef * scale:.3g} {unit}, TF {tf:.3g} K, T/TF {theta:.3g}")
    print(f"  U {u * scale:.3g} {unit}, K {k * scale:.3g} {unit}, "
          f"U/K {u / k:.3g}, Gamma {gamma:.3g}")
    print(f"  place: {heat}, {force} coupling")

print("Neglected effects (rough inputs)")
gap_al = 1.5
print(f"Al: zone-face gap {gap_al} eV, gap/EF {gap_al / res['aluminium']['ef']:.2f}")

# Ion-core polarization of cesium with the local field
alpha = 0.0024
cs = res["cesium"]
x = 4 * pi / 3 * cs["n"] * alpha
eps_core = (1 + 2 * x) / (1 - x)
polarization = 0.0
for _ in range(100):
    polarization = cs["n"] * alpha * (1 + 4 * pi / 3 * polarization)
assert abs(1 + 4 * pi * polarization - eps_core) < 1e-10
print(f"Cs: core polarizability {alpha} nm^3, eps {eps_core:.2f}, "
      f"rs becomes {cs['rs'] / eps_core:.2f}")

# Nonparabolic band of InSb: E(1+E/Eg) = hbar^2 k^2/(2 m*)
insb, gap = res["n-InSb"], 0.23
factor = 1 + 2 * insb["k"] / gap


def band(k):
    parabolic = HB2M * k**2 / (2 * insb["mass"])
    return gap / 2 * (np.sqrt(1 + 4 * parabolic / gap) - 1)


k_mean = np.sqrt(2 * insb["mass"] * insb["k"] * (1 + insb["k"] / gap) / HB2M)
step = 1e-5 * k_mean
slope = (band(k_mean + step) - band(k_mean - step)) / (2 * step)
assert abs(HB2M * k_mean / slope / insb["mass"] / factor - 1) < 1e-6
print(f"InSb: gap {gap} eV, mass at energy K up by factor {factor:.3f}")
print(f"InSb: n^(1/3) aB* {insb['n']**(1 / 3) * insb['ab']:.2f}, "
      "free donors' electrons above rough 0.25")


def levels(potential, length, points):
    """Two lowest levels between hard walls, with H = -(1/2)d2/dz2 + V."""
    h = length / (points + 1)
    z = h * np.arange(1, points + 1)
    return (z,) + eigh_tridiagonal(1 / h**2 + potential(z),
                                   -0.5 / h**2 * np.ones(points - 1),
                                   select="i", select_range=(0, 1))


# Well width: softened repulsion at distance a, and subband spacing
width = 15.0
node, weight = np.polynomial.legendre.leggauss(80)
z = width * (node + 1) / 2
prob = weight * np.sin(pi * z / width)**2
assert abs(prob.sum() - 1) < 1e-10
_, well, _ = levels(lambda s: 0 * s, 1.0, 1000)
assert abs((well[1] - well[0]) / (1.5 * pi**2) - 1) < 1e-4
for name, mass_z in (("GaAs electrons", 0.067), ("GaAs holes", 0.35)):
    a = res[name]["a"]
    soft = prob @ (a / np.sqrt(a**2 + (z[:, None] - z)**2)) @ prob
    if name == "GaAs holes":
        spread = 2 * width**2 * (1 / 12 - 1 / (2 * pi**2))
        assert abs(soft - 1 + spread / (2 * a**2)) < 5e-5
    subband = 1.5 * pi**2 * HB2M / (mass_z * width**2)
    print(f"{name}: well {width:g} nm, m_z {mass_z}, U lowered "
          f"{100 * (1 - soft):.2g} %, subband gap {1000 * subband:.3g} meV")
hole = res["GaAs holes"]
print("GaAs holes: rs for m*/m 0.2 and 0.4: "
      f"{hole['rs'] * 0.2 / 0.3:.1f} and {hole['rs'] * 0.4 / 0.3:.1f}")

# Surface state on helium: hard wall and image attraction -strength/z
he, eps_he = res["on helium"], 1.057
strength = (eps_he - 1) / (4 * (eps_he + 1))
grid, energy, vectors = levels(lambda s: -1 / s, 40.0, 4000)
assert abs(energy[0] + 0.5) < 1e-3 and abs(energy[1] + 0.125) < 1e-3
assert abs((vectors[:, 0]**2 * grid).sum() - 1.5) < 3e-3
height = 1.5 * BOHR / strength
surface_gap = 0.375 * COUL / BOHR * strength**2 / KB
print(f"He: eps {eps_he}, image charge lowers U by "
      f"{100 * (1 - 2 / (1 + eps_he)):.1f} %")
print(f"He: mean height {height:.1f} nm, next level {surface_gap:.1f} K up, "
      f"Boltzmann factor {np.exp(-surface_gap / he['temp']):.1e}")

# Quantum vibration about triangular-lattice sites
bond = np.sqrt(2 * pi / np.sqrt(3))                       # in units of a
i, j = np.meshgrid(np.arange(-400, 401), np.arange(-400, 401))
r = bond * np.sqrt(i**2 + i * j + j**2.0)
cut = 300 * bond
inside = (r > 0) & (r < cut)
lattice_sum = (r[inside]**-3).sum() + 2 / cut             # far part as uniform
character = 3**-1.5 * (zeta(1.5, 1 / 3) - zeta(1.5, 2 / 3))
assert abs(lattice_sum * bond**3 / (6 * zeta(1.5, 1) * character) - 1) < 1e-4
ratio = np.sqrt(HB2M * COUL / he["a"]**3) / (KB * he["temp"])
assert abs(ratio / (np.sqrt(he["rs"]) / he["theta"]) - 1) < 1e-9


def quantum_factor(y):
    """Oscillator kinetic energy over its classical value, by level sum."""
    n = np.arange(2000)
    boltzmann = np.exp(-n * y)
    return y * ((n + 0.5) * boltzmann).sum() / boltzmann.sum()


y = ratio * np.sqrt(lattice_sum / 2)
assert abs(quantum_factor(y) - 1 - y**2 / 12) < y**4 / 700
gamma_melt, rs_melt = 130, 35
t_melt = he["temp"] * he["gamma"] / gamma_melt
print(f"He: sqrt(rs)/theta {ratio:.2f}, lattice sum a^3/r^3 {lattice_sum:.3f}")
print(f"He: rms hbar omega/kT {y:.2f}, kinetic energy up "
      f"{100 * (quantum_factor(y) - 1):.1f} %")
print(f"Rough 2D crystal thresholds: Gamma {gamma_melt} hot, rs {rs_melt} cold")
print(f"He: Gamma reaches threshold at {t_melt:.2f} K; there kinetic energy up "
      f"{100 * (quantum_factor(y * he['temp'] / t_melt) - 1):.0f} %")
assert he["gamma"] < gamma_melt and he["rs"] > rs_melt
print("all good")
```

Printed output:

```
Rough inputs: mass density g/cm^3, molar mass g/mol, valence
  aluminium: 2.70, 26.98, 3
  cesium: 1.93, 132.90, 1
c in EF = c Ry*/rs^2: 3D 3.683, 2D 2
Gamma theta/rs: 3D 0.543, 2D 1
cold U/(K rs): 3D 0.905, 2D 2
aluminium (3D): n 1.81e+23 cm^-3, T 293 K, m*/m 1, eps 1
  a 0.1097 nm, aB* 0.05292 nm, rs 2.07
  EF 11.7 eV, TF 1.35e+05 K, T/TF 0.00217
  U 13.1 eV, K 7 eV, U/K 1.88, Gamma 520
  place: degenerate, intermediate coupling
cesium (3D): n 8.75e+21 cm^-3, T 293 K, m*/m 1, eps 1
  a 0.3011 nm, aB* 0.05292 nm, rs 5.69
  EF 1.55 eV, TF 1.8e+04 K, T/TF 0.0163
  U 4.78 eV, K 0.93 eV, U/K 5.14, Gamma 189
  place: degenerate, intermediate coupling
n-InSb (3D): n 1e+16 cm^-3, T 77 K, m*/m 0.014, eps 17
  a 28.79 nm, aB* 64.26 nm, rs 0.448
  EF 12.1 meV, TF 140 K, T/TF 0.549
  U 2.94 meV, K 13.1 meV, U/K 0.225, Gamma 0.443
  place: partly degenerate, weak coupling
GaAs electrons (2D): n 2e+11 cm^-2, T 1 K, m*/m 0.067, eps 12.9
  a 12.62 nm, aB* 10.19 nm, rs 1.24
  EF 7.15 meV, TF 82.9 K, T/TF 0.0121
  U 8.85 meV, K 3.57 meV, U/K 2.48, Gamma 103
  place: degenerate, intermediate coupling
GaAs holes (2D): n 1e+10 cm^-2, T 0.1 K, m*/m 0.3, eps 12.9
  a 56.42 nm, aB* 2.275 nm, rs 24.8
  EF 0.0798 meV, TF 0.926 K, T/TF 0.108
  U 1.98 meV, K 0.0414 meV, U/K 47.8, Gamma 230
  place: degenerate, strong coupling
on helium (2D): n 5e+08 cm^-2, T 1 K, m*/m 1, eps 1
  a 252.3 nm, aB* 0.05292 nm, rs 4.77e+03
  EF 0.0012 meV, TF 0.0139 K, T/TF 72
  U 5.71 meV, K 0.0865 meV, U/K 66, Gamma 66.2
  place: classical statistics, strong coupling
Neglected effects (rough inputs)
Al: zone-face gap 1.5 eV, gap/EF 0.13
Cs: core polarizability 0.0024 nm^3, eps 1.29, rs becomes 4.41
InSb: gap 0.23 eV, mass at energy K up by factor 1.114
InSb: n^(1/3) aB* 1.38, free donors' electrons above rough 0.25
GaAs electrons: well 15 nm, m_z 0.067, U lowered 3.9 %, subband gap 74.8 meV
GaAs holes: well 15 nm, m_z 0.35, U lowered 0.23 %, subband gap 14.3 meV
GaAs holes: rs for m*/m 0.2 and 0.4: 16.5 and 33.1
He: eps 1.057, image charge lowers U by 2.8 %
He: mean height 11.5 nm, next level 5.7 K up, Boltzmann factor 3.4e-03
He: sqrt(rs)/theta 0.96, lattice sum a^3/r^3 1.597
He: rms hbar omega/kT 0.86, kinetic energy up 6.0 %
Rough 2D crystal thresholds: Gamma 130 hot, rs 35 cold
He: Gamma reaches threshold at 0.51 K; there kinetic energy up 23 %
all good
```
